# Why EXAFS and Diffraction Give Different Thermal Disorder Parameters: a program that tests the result

```python
# Result under test: the thermal variance of a bond length (EXAFS) is
#   sigma2 = U_i + U_j - 2 C_ij,
# where U_i, U_j are variances of the two atoms' displacements along the bond
# and C_ij is their covariance; Bragg peaks depend on U_i and U_j alone.
# Model crystal: CaF2 geometry and masses, harmonic central springs K (rough,
# round values).  T: temperature, q: phonon wavevector, Q: scattering vector,
# k: photoelectron wavenumber.  SI inside; variances are returned in pm^2.
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass, e as charge

A_LAT = 546e-12
SPECIES = ["Ca", "F", "F"]
MASS = np.array([40.08, 19.00, 19.00]) * atomic_mass
SPRINGS = {"CaF": 50.0, "FF": 12.0, "CaCa": 5.0}
LENGTH = {"CaF": np.sqrt(3) / 4 * A_LAT, "FF": A_LAT / 2,
          "CaCa": A_LAT / np.sqrt(2)}
CELL = A_LAT / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
BASIS = A_LAT / 4 * np.array([[0, 0, 0], [1, 1, 1], [-1, -1, -1]])
PM2 = 1e24


def find_bonds():
    bonds = []
    for i in range(3):
        for j in range(3):
            kind = "".join(sorted([SPECIES[i], SPECIES[j]]))
            for n in np.ndindex(5, 5, 5):
                n = np.array(n) - 2
                d = BASIS[j] + n @ CELL - BASIS[i]
                if abs(np.linalg.norm(d) - LENGTH[kind]) < 1e-14:
                    bonds.append((i, j, n, d, kind))
    return bonds


BONDS = find_bonds()                       # each bond appears in both directions
counts = {s: sum(b[4] == s for b in BONDS) for s in SPRINGS}
assert counts == {"CaF": 16, "FF": 12, "CaCa": 12}
FIRST = {s: next(b for b in BONDS if b[4] == s) for s in SPRINGS}


def dynamical(q, springs):
    dyn = np.zeros((len(q), 9, 9), complex)
    for i, j, n, d, kind in BONDS:
        block = springs[kind] * np.outer(d, d) / (d @ d)
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        dyn[:, si, si] += block / MASS[i]
        phase = np.exp(2j * np.pi * (q @ n))[:, None, None]
        dyn[:, si, sj] -= phase * block / np.sqrt(MASS[i] * MASS[j])
    return dyn


def phonons(edge, springs=SPRINGS):
    s = np.arange(edge) / edge
    q = np.stack(np.meshgrid(s, s, s, indexing="ij"), -1).reshape(-1, 3)
    eig, vec = np.linalg.eigh(dynamical(q, springs))
    return q, eig, vec


def amplitude(eig, T, classical=False):
    # mass-weighted mean square of each mode; rigid translations are dropped
    safe = np.where(eig > 1e-8 * eig.max(), eig, np.inf)
    if classical:
        return kB * T / safe
    w = np.sqrt(safe)
    return hbar / (2 * w) / np.tanh(hbar * w / (2 * kB * T))


def covariance(ph, T, i, j, n, classical=False, above=0.0):
    q, eig, vec = ph
    amp = amplitude(eig, T, classical)
    amp = np.where(eig >= above**2, amp, 0.0) if above else amp
    weight = amp * np.exp(-2j * np.pi * (q @ n))[:, None]
    left = vec[:, 3 * i:3 * i + 3, :] * weight[:, None, :]
    right = vec[:, 3 * j:3 * j + 3, :].conj()
    c = np.tensordot(left, right, axes=([0, 2], [0, 2]))
    return c.real / len(q) / np.sqrt(MASS[i] * MASS[j]) * PM2


def pair(ph, T, bond, **kw):
    i, j, n = bond[:3]
    zero = np.zeros(3)
    return np.array([covariance(ph, T, i, i, zero, **kw),
                     covariance(ph, T, j, j, zero, **kw),
                     covariance(ph, T, i, j, n, **kw)])


def bulk(meshes, T, bond, **kw):
    # the leading finite-size error is proportional to 1/edge and cancels here
    return 2 * pair(meshes[1], T, bond, **kw) - pair(meshes[0], T, bond, **kw)


def along(mats, d):
    unit = d / np.linalg.norm(d)
    ui, uj, c = [unit @ m @ unit for m in mats]
    return ui, uj, c, ui + uj - 2 * c


# ---- two coupled quantum atoms on a grid, units hbar = m = 1 ----------------
def two_atom_grid(k_site, k_bond, temp, points=35, dx=0.4):
    x = (np.arange(points) - (points - 1) / 2) * dx
    diff = np.arange(points)[:, None] - np.arange(points)[None, :]
    kin = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**diff / np.where(diff == 0, 1, diff)**2)
    kin = kin / (2 * dx**2)
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    pot = 0.5 * k_site * (x1**2 + x2**2) + 0.5 * k_bond * (x1 - x2)**2
    ham = np.kron(kin, np.eye(points)) + np.kron(np.eye(points), kin)
    energy, psi = np.linalg.eigh(ham + np.diag(pot.ravel()))
    w = np.exp(-(energy - energy[0]) / temp)
    prob = (psi**2 @ (w / w.sum())).reshape(points, points)
    return x1, x2, prob


def two_atom_formula(k_site, k_bond, temp):
    w = np.sqrt(np.array([k_site, k_site + 2 * k_bond]))
    a0, a1 = 1 / (2 * w) / np.tanh(w / (2 * temp))
    return (a0 + a1) / 2, (a0 - a1) / 2, 2 * a1


toy = {}
Q_TOY, K_TOY = 1.5, 0.7
for k_bond in (1.5, -0.3):
    x1, x2, p = two_atom_grid(1.0, k_bond, 0.5)
    u, c, s2 = two_atom_formula(1.0, k_bond, 0.5)
    grid = [(p * x1**2).sum(), (p * x1 * x2).sum(), (p * (x2 - x1)**2).sum()]
    assert np.allclose(grid, [u, c, s2], rtol=1e-4, atol=1e-6)
    site = abs((p * np.exp(1j * Q_TOY * x1)).sum())
    bond_wave = np.exp(2j * K_TOY * (x2 - x1))
    bonded = abs((p * bond_wave).sum())
    product = np.outer(p.sum(1), p.sum(0))
    unlinked = abs((product * bond_wave).sum())
    assert abs(site - np.exp(-Q_TOY**2 * u / 2)) < 1e-4
    assert abs(bonded - np.exp(-2 * K_TOY**2 * s2)) < 1e-4
    assert abs(unlinked - np.exp(-2 * K_TOY**2 * 2 * u)) < 1e-4
    toy[k_bond] = grid + [site, bonded, unlinked]
assert toy[1.5][1] > 0 > toy[-0.3][1]

# ---- phonon formula against a finite-difference Hessian in real space -------
EDGE = 3
start, end, vecs, stiff = [], [], [], []
for cell in np.ndindex(EDGE, EDGE, EDGE):
    for i, j, n, d, kind in BONDS:
        other = (np.array(cell) + n) % EDGE
        start.append(3 * np.ravel_multi_index(cell, (EDGE,) * 3) + i)
        end.append(3 * np.ravel_multi_index(tuple(other), (EDGE,) * 3) + j)
        vecs.append(d)
        stiff.append(SPRINGS[kind])
start, end, vecs, stiff = map(np.array, (start, end, vecs, stiff))
rest = np.linalg.norm(vecs, axis=1)
n_atoms = 3 * EDGE**3


def gradient(u):
    sep = vecs + u[end] - u[start]
    r = np.linalg.norm(sep, axis=1)
    g = (0.5 * stiff * (r - rest) / r)[:, None] * sep   # bonds listed twice
    out = np.zeros((n_atoms, 3))
    np.add.at(out, end, g)
    np.add.at(out, start, -g)
    return out.ravel()


step = 1e-13
hess = np.zeros((3 * n_atoms, 3 * n_atoms))
for a in range(3 * n_atoms):
    u = np.zeros(3 * n_atoms)
    u[a] = step
    u = u.reshape(-1, 3)
    hess[:, a] = (gradient(u) - gradient(-u)) / (2 * step)
root_m = np.sqrt(np.repeat(np.tile(MASS, EDGE**3), 3))
hess = (hess + hess.T) / 2 / np.outer(root_m, root_m)
eig_r, vec_r = np.linalg.eigh(hess)
assert abs(eig_r[2]) < 1e-5 * eig_r[-1] and eig_r[3] > 1e-3 * eig_r[-1]
eig_r[:3] = 0.0
cov_r = (vec_r * amplitude(eig_r, 300.0)) @ vec_r.T
cov_r = cov_r / np.outer(root_m, root_m) * PM2
small = phonons(EDGE)
for kind, (i, j, n, d, _) in FIRST.items():
    other = 3 * np.ravel_multi_index(tuple(n % EDGE), (EDGE,) * 3) + j
    probe = np.zeros((n_atoms, 3))
    probe[other] += d / np.linalg.norm(d)
    probe[i] -= d / np.linalg.norm(d)
    direct = probe.ravel() @ cov_r @ probe.ravel()
    bloch = along(pair(small, 300.0, FIRST[kind]), d)[3]
    assert abs(direct / bloch - 1) < 1e-5
    if kind == "CaF":
        supercell_pair = direct, bloch

# ---- bulk values and their convergence --------------------------------------
main = (phonons(16), phonons(32))
check = (phonons(12), phonons(24))
caf = FIRST["CaF"]
R = np.linalg.norm(caf[3])
results, mesh_error = {}, 0.0
for T in (80.0, 300.0, 600.0):
    results[T] = np.array(along(bulk(main, T, caf), caf[3]))
    other = np.array(along(bulk(check, T, caf), caf[3]))
    mesh_error = max(mesh_error, np.max(np.abs(other / results[T] - 1)))
    assert results[T][2] > 0
assert mesh_error < 0.01          # residual finite-size error of the meshes
mats = bulk(main, 300.0, caf)
for m in mats[:2]:                # cubic sites: the single-atom tensor is a scalar
    assert np.allclose(m, np.eye(3) * m[0, 0], atol=1e-5 * m[0, 0])
u_i, u_j, c_ij, sigma2 = results[300.0]
names = (SPECIES[caf[0]], SPECIES[caf[1]])
assert names == ("Ca", "F")
shells = {s: along(bulk(main, 300.0, b), b[3]) for s, b in FIRST.items()}

# correlation along a row of Ca atoms
row = []
for m in (1, 2, 3):
    far = (0, 0, np.array([0, 0, m]), m * CELL[2], "row")
    v = along(bulk(main, 300.0, far), far[3])
    w = along(bulk(check, 300.0, far), far[3])
    assert abs(v[2] / w[2] - 1) < 0.05   # slower mesh convergence at distance
    row.append((m * np.linalg.norm(CELL[2]) * 1e9, v[2] / v[0]))
assert row[0][1] > row[1][1] > row[2][1]

# classical equipartition over all springs of a periodic crystal
energy_sum = sum(0.5 * counts[s] * SPRINGS[s] / PM2 *
                 along(pair(main[0], 300.0, b, classical=True), b[3])[3]
                 for s, b in FIRST.items()) / (kB * 300.0)
assert abs(energy_sum - (9 - 3 / 16**3)) < 1e-7
classical = along(bulk(main, 300.0, caf, classical=True), caf[3])


# ---- why neighbours move together: long acoustic waves ----------------------
def stretch_ratio(scale):
    q = scale * np.array([[1.0, 0.3, 0.2]])
    vec = np.linalg.eigh(dynamical(q, SPRINGS))[1][0][:, :3]
    i, j, n, d, _ = caf
    unit = d / np.linalg.norm(d)
    ui = unit @ vec[3 * i:3 * i + 3] / np.sqrt(MASS[i])
    uj = unit @ vec[3 * j:3 * j + 3] / np.sqrt(MASS[j])
    uj = uj * np.exp(2j * np.pi * (q[0] @ n))
    return np.sum(abs(uj - ui)**2) / np.sum(abs(ui)**2)


wave_power = np.log2(stretch_ratio(0.02) / stretch_ratio(0.01))
assert abs(wave_power - 2) < 0.05
CUT = 3e12
high = along(pair(main[1], 300.0, caf, above=2 * np.pi * CUT), caf[3])
low_u, low_bond = 1 - high[0] / u_i, 1 - high[3] / sigma2
assert low_u > low_bond

# ---- actual distance and EXAFS average by three-dimensional quadrature ------
rel = mats[0] + mats[1] - mats[2] - mats[2].T
nodes, wts = np.polynomial.hermite_e.hermegauss(24)
wts = wts / wts.sum()
xyz = np.stack(np.meshgrid(nodes, nodes, nodes, indexing="ij"), -1).reshape(-1, 3)
w3 = np.einsum("i,j,k->ijk", wts, wts, wts).ravel()
dist = np.linalg.norm(caf[3] * 1e12 + xyz @ np.linalg.cholesky(rel).T, axis=1)
mean_r = w3 @ dist
var_r = w3 @ (dist - mean_r)**2
perp2 = np.trace(rel) - sigma2
shift = mean_r - R * 1e12
assert abs(shift / (perp2 / (2 * R * 1e12)) - 1) < 0.03   # next order in u/R
assert abs(var_r / sigma2 - 1) < 0.02                     # next order in u/R
K_EX = 0.1                                                # 1/pm
exafs = abs(w3 @ np.exp(2j * K_EX * dist))
assert abs(-np.log(exafs) / (2 * K_EX**2) / sigma2 - 1) < 0.03
exafs_wrong = np.exp(-2 * K_EX**2 * (u_i + u_j))

# ---- Bragg and diffuse scattering from the full pair sum --------------------
ELECTRONS = np.array([18.0, 10.0, 10.0])
RECIP = 2 * np.pi * np.linalg.inv(CELL).T


def scattering(edge, Q, T=300.0):
    q, eig, vec = phonons(edge)
    amp = amplitude(eig, T)
    proj = np.einsum("a,qias->qis", Q, vec.reshape(-1, 3, 3, 9))
    proj = proj / np.sqrt(MASS)[None, :, None]
    s = np.einsum("qis,qs,qjs->qij", proj, amp, proj.conj())
    c = np.fft.fftn(s.reshape(edge, edge, edge, 3, 3), axes=(0, 1, 2)).real
    c = c.reshape(-1, 3, 3) / edge**3
    own = np.diag(c[0])
    cells = np.array(list(np.ndindex(edge, edge, edge))) @ CELL
    f = ELECTRONS * np.exp(1j * BASIS @ Q)
    pair_f = np.outer(f.conj(), f)
    damp = np.exp(c - 0.5 * (own[:, None] + own[None, :]))
    total = np.einsum("n,ij,nij->", np.exp(1j * cells @ Q), pair_f, damp).real
    bragg = edge**3 * abs(np.sum(f * np.exp(-own / 2)))**2
    independent = np.sum(ELECTRONS**2 * (1 - np.exp(-own)))
    return total, bragg, independent


G = np.array([4.0, 0, 0]) * 2 * np.pi / A_LAT
excess = []
for edge in (6, 12):
    total, bragg, _ = scattering(edge, G)
    excess.append(total / bragg - 1)
assert 0 < excess[1] < 0.5 * excess[0] and excess[1] < 0.01
near = scattering(12, G + RECIP[0] / 12)
half = scattering(12, G + RECIP[0] / 2)
near_ratio, half_ratio = near[0] / near[2], half[0] / half[2]
assert near_ratio > 3 and near_ratio > half_ratio

# ---- sizes of neglected effects ---------------------------------------------
ALPHA = 0.015                                            # Morse range, 1/pm
x = np.linspace(-60, 100, 16001)
boltz = np.exp(-(1 - np.exp(-ALPHA * x))**2 / (2 * ALPHA**2 * sigma2))
boltz /= boltz.sum()
mx = boltz @ x
morse_var, morse_c3 = boltz @ (x - mx)**2, boltz @ (x - mx)**3
phase_error = 4 / 3 * K_EX**3 * morse_c3
SPLIT = 10.0
static_var = np.var([-SPLIT / 2, SPLIT / 2])
WIDTH = 0.8
lifetime = hbar / (WIDTH * charge) * 1e15
f_max = np.sqrt(main[1][1].max()) / (2 * np.pi)
polar = {}
for K in (30.0, 90.0):
    changed = dict(SPRINGS, CaF=K)
    v = along(bulk((phonons(8, changed), phonons(16, changed)), 300.0, caf), caf[3])
    polar[K] = v

# ---- report -----------------------------------------------------------------
print("TWO ATOMS (hbar=m=1, site spring 1, temperature 0.5)")
for kb, v in toy.items():
    print(f"bond spring {kb}: U={v[0]:.4f} C={v[1]:.4f} sigma2={v[2]:.4f}")
    print(f"  site factor (Q={Q_TOY}) {v[3]:.4f}; bond factor (k={K_TOY}) "
          f"{v[4]:.4f}; same marginals, independent {v[5]:.4f}")
print("CaF2 MODEL")
print(f"lattice parameter {A_LAT*1e9:.3f} nm, Ca-F distance {R*1e9:.4f} nm")
print("masses Ca, F:", (MASS[:2] / atomic_mass).round(2), "u")
print("springs Ca-F, F-F, Ca-Ca:", list(SPRINGS.values()), "N/m")
print(f"highest phonon frequency {f_max/1e12:.2f} THz")
print("Ca-F bond, variances in pm^2:")
for T, v in results.items():
    print(f"T={T:.0f} K: U_Ca={v[0]:.2f} U_F={v[1]:.2f} C={v[2]:.2f} "
          f"sigma2={v[3]:.2f}")
    print(f"  U_Ca+U_F={v[0]+v[1]:.2f}; sigma2/sum={v[3]/(v[0]+v[1]):.3f}; "
          f"correlation={v[2]/np.sqrt(v[0]*v[1]):.3f}")
print(f"300 K in A^2: U_Ca={u_i/1e4:.5f} U_F={u_j/1e4:.5f} "
      f"sigma2={sigma2/1e4:.5f}")
print(f"largest mesh change {100*mesh_error:.3f} %")
print("supercell sigma2, direct and phonon sum: "
      f"{supercell_pair[0]:.4f}, {supercell_pair[1]:.4f} pm^2")
for s, v in shells.items():
    print(f"300 K {s}: U sum={v[0]+v[1]:.2f} 2C={2*v[2]:.2f} "
          f"sigma2={v[3]:.2f} pm^2")
for distance, rho in row:
    print(f"Ca-Ca row, {distance:.3f} nm: correlation {rho:.3f}")
print(f"spring sum K*sigma2/(kB*T), classical, per cell {energy_sum:.5f}")
print(f"long-wave stretch ratio: power of q {wave_power:.3f}")
print(f"share from modes below {CUT/1e12:.0f} THz: U_Ca {low_u:.3f}, "
      f"bond sigma2 {low_bond:.3f}")
print(f"EXAFS factor at k={K_EX*1000:.0f} nm^-1: {exafs:.4f}; "
      f"Gaussian {np.exp(-2*K_EX**2*sigma2):.4f}; U sum {exafs_wrong:.4f}")
print(f"Bragg 400 excess of full pair sum: 6^3 cells {excess[0]:.3e}, "
      f"12^3 cells {excess[1]:.3e}")
print(f"diffuse/independent-atom value: near peak {near_ratio:.2f}, "
      f"halfway {half_ratio:.2f}")
print("NEGLECTED EFFECTS, 300 K")
print(f"perpendicular relative variance, both axes {perp2:.2f} pm^2")
print(f"mean distance shift {shift:.3f} pm; true variance {var_r:.2f} pm^2")
print(f"classical U_Ca={classical[0]:.2f} U_F={classical[1]:.2f} "
      f"sigma2={classical[3]:.2f} pm^2")
print(f"Morse range {ALPHA*1000:.0f} nm^-1: variance {morse_var:.2f} pm^2, "
      f"third cumulant {morse_c3:.1f} pm^3")
print(f"  EXAFS phase from third cumulant {phase_error:.3f} rad")
print(f"static split {SPLIT:.0f} pm adds {static_var:.1f} pm^2")
print(f"core-hole width {WIDTH} eV: lifetime {lifetime:.2f} fs; "
      f"shortest period {1e15/f_max:.1f} fs")
for K, v in polar.items():
    print(f"Ca-F spring {K:.0f} N/m: sigma2={v[3]:.2f} pm^2, "
          f"sigma2/sum={v[3]/(v[0]+v[1]):.3f}")
print("finished without a failed check")
```

Printed output:

```
TWO ATOMS (hbar=m=1, site spring 1, temperature 0.5)
bond spring 1.5: U=0.4579 C=0.1986 sigma2=0.5187
  site factor (Q=1.5) 0.5974; bond factor (k=0.7) 0.6015; same marginals, independent 0.4076
bond spring -0.3: U=1.0345 C=-0.3779 sigma2=2.8248
  site factor (Q=1.5) 0.3123; bond factor (k=0.7) 0.0628; same marginals, independent 0.1317
CaF2 MODEL
lattice parameter 0.546 nm, Ca-F distance 0.2364 nm
masses Ca, F: [40.08 19.  ] u
springs Ca-F, F-F, Ca-Ca: [50.0, 12.0, 5.0] N/m
highest phonon frequency 11.40 THz
Ca-F bond, variances in pm^2:
T=80 K: U_Ca=31.87 U_F=45.50 C=16.98 sigma2=43.41
  U_Ca+U_F=77.37; sigma2/sum=0.561; correlation=0.446
T=300 K: U_Ca=85.21 U_F=103.28 C=58.58 sigma2=71.34
  U_Ca+U_F=188.50; sigma2/sum=0.378; correlation=0.624
T=600 K: U_Ca=165.53 U_F=196.32 C=117.05 sigma2=127.74
  U_Ca+U_F=361.85; sigma2/sum=0.353; correlation=0.649
300 K in A^2: U_Ca=0.00852 U_F=0.01033 sigma2=0.00713
largest mesh change 0.008 %
supercell sigma2, direct and phonon sum: 70.6035, 70.6035 pm^2
300 K CaF: U sum=188.50 2C=117.15 sigma2=71.34 pm^2
300 K FF: U sum=206.56 2C=58.09 sigma2=148.47 pm^2
300 K CaCa: U sum=170.43 2C=61.73 sigma2=108.69 pm^2
Ca-Ca row, 0.386 nm: correlation 0.362
Ca-Ca row, 0.772 nm: correlation 0.180
Ca-Ca row, 1.158 nm: correlation 0.114
spring sum K*sigma2/(kB*T), classical, per cell 8.99927
long-wave stretch ratio: power of q 1.998
share from modes below 3 THz: U_Ca 0.403, bond sigma2 0.012
EXAFS factor at k=100 nm^-1: 0.2401; Gaussian 0.2401; U sum 0.0231
Bragg 400 excess of full pair sum: 6^3 cells 6.094e-05, 12^3 cells 1.486e-05
diffuse/independent-atom value: near peak 28.40, halfway 1.61
NEGLECTED EFFECTS, 300 K
perpendicular relative variance, both axes 272.75 pm^2
mean distance shift 0.576 pm; true variance 71.33 pm^2
classical U_Ca=81.93 U_F=96.40 sigma2=61.28 pm^2
Morse range 15 nm^-1: variance 78.58 pm^2, third cumulant 294.9 pm^3
  EXAFS phase from third cumulant 0.393 rad
static split 10 pm adds 25.0 pm^2
core-hole width 0.8 eV: lifetime 0.82 fs; shortest period 87.7 fs
Ca-F spring 30 N/m: sigma2=102.65 pm^2, sigma2/sum=0.451
Ca-F spring 90 N/m: sigma2=47.00 pm^2, sigma2/sum=0.303
finished without a failed check
```
